# The three-level ansatz behind the hyperpolarisability limit

An electron in a semiconductor quantum well has a static hyperpolarisability $\beta$ that sum rules appear to cap at

$$\beta_{\max}=3^{1/4}\left(\frac{e\hbar}{\sqrt m}\right)^3\frac{N^{3/2}}{E_1^{7/2}} .$$

Here $N$ is the number of electrons, $m$ their effective mass and $E_1$ the first excitation energy. The cap rests on the assumption that the ground state and two excited states carry the whole response. Below, this assumption is dropped and a third excited level is let in.

## Conventions

- The dipole in a static field $F$ is $p=p_0+\alpha F+\beta F^2+\dots$
- $F$ and $p$ are counted along $-x$, so the dipole operator of the electrons is $+ex$, with $x$ the sum of their coordinates.
- The Hamiltonian is kinetic energy with constant mass $m$ plus a potential that depends on position alone. The states are bound and real, and the ground state is nondegenerate.
- $E_n$ is the energy of level $n$ above the ground state, and $x_{nk}$ is a matrix element of $x$.

Third-order perturbation theory gives

$$\beta=3e^3\sum_{n,k\ge1}\frac{x_{0n}\,(x_{nk}-\delta_{nk}x_{00})\,x_{k0}}{E_nE_k}.$$

The commutator $[x,[H,x]]=N\hbar^2/m$ gives the generalised Thomas-Reiche-Kuhn rules

$$\sum_n\left(E_n-\frac{E_p+E_q}{2}\right)x_{pn}x_{nq}=K\delta_{pq},\qquad K=\frac{N\hbar^2}{2m}.$$

## Where the assumption enters

The rule with $p=0$, $q=n$ removes the diagonal elements:

$$x_{0n}(x_{nn}-x_{00})=-\sum_{k\ne0,n}\left(\frac{2E_k}{E_n}-1\right)x_{0k}x_{kn}.$$

Inserted into $\beta$, it leaves a sum over pairs of excited levels, $\beta=\sum_{1\le n<k}b_{nk}$. With $\epsilon=E_n/E_k$,

$$b_{nk}=-6e^3\,x_{0n}x_{nk}x_{k0}\,\frac{(1-\epsilon)^2\left(1+\frac32\epsilon+\epsilon^2\right)}{\epsilon E_n^2}.$$

No level has been discarded so far. The ansatz now acts twice:

1. It keeps the pair $b_{12}$ and drops all others.
2. It lets levels 0, 1 and 2 exhaust the rules $(0,0)$ and $(1,1)$.

With $X^2=E_1x_{01}^2/K$, the second step fixes

$$x_{02}^2=\frac{K(1-X^2)}{E_2},\qquad x_{12}^2=\frac{K(1+X^2)}{E_2-E_1}.$$

Choose the direction of $x$ so that $x_{01}x_{12}x_{20}<0$. With $\epsilon=E_1/E_2$ from here on, the result is

$$\beta_3=\frac{6e^3K^{3/2}}{E_1^{7/2}}\,X\sqrt{1-X^4}\;f(\epsilon),\qquad f(\epsilon)=(1-\epsilon)^{3/2}\left(1+\tfrac32\epsilon+\epsilon^2\right).$$

The factor in $X$ peaks at $X=3^{-1/4}$. Since $f'(\epsilon)=-\frac74\epsilon(1+2\epsilon)\sqrt{1-\epsilon}$ is negative for $0<\epsilon<1$, $f$ approaches its largest value, 1, as $\epsilon\to0$. Together these give $\beta_{\max}$.

The rule $(2,2)$ shows that the ansatz is an assumption. Cut to three levels, its left side is $-E_2x_{02}^2-(E_2-E_1)x_{12}^2$, which cannot equal the positive $K$. Higher levels must therefore couple to level 2.

## The first correction

Restore the missing strength in the two rules through

$$\lambda_0=\frac1K\sum_{n\ge3}E_nx_{0n}^2,\qquad \lambda_1=\frac1K\sum_{n\ge3}(E_n-E_1)x_{1n}^2 .$$

Then $1-X^2$ becomes $1-X^2-\lambda_0$, and $1+X^2$ becomes $1+X^2-\lambda_1$. At fixed $X$ and $\epsilon$,

$$b_{12}=\beta_3\sqrt{\left(1-\frac{\lambda_0}{1-X^2}\right)\left(1-\frac{\lambda_1}{1+X^2}\right)} .$$

Now admit level 3 alone and work to second order in $x_{03}$, $x_{13}$ and $x_{23}$. The square root is expanded to first order in $\lambda_0$ and $\lambda_1$, and two new pairs appear:

$$\boxed{\;\delta\beta=-\frac{\beta_3}{2}\left[\frac{\lambda_0}{1-X^2}+\frac{\lambda_1}{1+X^2}\right]+b_{13}+b_{23}\;}$$

The bracket is a loss: level 3 takes strength from the pair $(1,2)$. The last two terms are new paths through level 3, and their signs depend on the well.

## The clipped harmonic oscillator

Take one electron in a half-parabolic well: $V=\frac12m\omega^2x^2$ for $x>0$, with an impenetrable barrier at $x=0$. The states are the odd oscillator functions, so $E_n=2n\hbar\omega$ and $\epsilon=1/2$.

The matrix elements follow from $[H,[H,x]]$, including the boundary term at the barrier:

$$(E_n-E_k)^2x_{nk}=(\hbar\omega)^2x_{nk}-\frac{\hbar^4}{2m^2}\psi_n'(0)\psi_k'(0).$$

With the slopes of the odd functions normalised on the half-line, and $\ell=\sqrt{\hbar/m\omega}$,

$$x_{nk}=\frac{2\ell}{\sqrt\pi}\,\frac{(-1)^{n+k}\sqrt{a_na_k}}{1-4(n-k)^2},\qquad a_n=\frac{1\cdot3\cdots(2n+1)}{2^n\,n!}.$$

This gives $X^2=8/(3\pi)$, or 0.849. For $1\le n<k$ the product $x_{0n}x_{nk}x_{k0}$ is negative, because the sign factors cancel and the three denominators are negative. Every pair $b_{nk}$ is therefore positive, so in this well the new paths oppose the loss.

Level 3 contributes $\lambda_0=$ 0.0273 and $\lambda_1=$ 0.149. The table lists contributions to $\beta/\beta_{\max}$. Its last column uses the perturbation sum over many levels, without expanding the square root.

| Contribution | Level 3, second order | All levels |
|---|---:|---:|
| Three-level expression $\beta_3$ | 0.555 | 0.555 |
| Strength lost by pair $(1,2)$ | -0.072 | -0.169 |
| Added pairs | 0.088 | 0.185 |
| Total | 0.571 | 0.571 |

The first correction is 2.8 percent of $\beta_3$. It is the difference of two larger parts: a loss of 13 percent and a gain of 16 percent.

The two totals agree within 1 percent, although loss and gain each more than double when all levels are included. The agreement thus comes from cancellation among the higher levels, not from their being weakly coupled.

For a sense of scale, assume an effective mass of 0.07 $m_e$ and a first excitation energy of 100 meV. The model well then has

- $\beta_{\max}=$ 7.57 × 10⁻⁴³ C m³/V²,
- $\beta=$ 4.32 × 10⁻⁴³ C m³/V² with all levels,
- a first correction $\delta\beta=$ 1.17 × 10⁻⁴⁴ C m³/V².

## What this means for the limit

The oscillator's full $\beta$ lies above $\beta_3$ evaluated at its own $X$ and $\epsilon$. The three-level expression is therefore not an upper bound at given $X$ and $\epsilon$. The full value still lies below $\beta_{\max}$, which is the maximum of $\beta_3$ over both variables.

The derivation bounds $\beta_3$, and it does not by itself bound $\beta_3+\delta\beta$. To test the ansatz in another well, compute $\lambda_0$, $\lambda_1$, $b_{13}$ and $b_{23}$ separately: a small net correction can hide large parts.